# Counting re-emissions before a charged oxide trap falls silent

## Problem

An electron trap in the gate oxide of a small silicon transistor switches the drain current between two levels. The trap has three states:

- C, charged and active: it holds an electron and can re-emit it.
- N, neutral: it has lost the electron and can recapture one.
- M, metastable and silent: it holds the electron in a configuration from which direct re-emission is impossible.

From C the trap goes to N at the rate \(e=200\) per second, or to M at the rate \(m=4\) per second. From N it returns to C at the rate \(c=100\) per second. There is no direct path from N to M. All rates are constant, and the chance of a transition in the next instant depends on the present state alone.

A burst begins with the trap in C and ends when it first enters M. Let \(K\) be the number of completed re-emissions, that is, of C to N transitions, in one burst. The states C and M carry the same charge, so entry into M makes no current step in this model and is not counted.

(a) Estimate the mean of \(K\) by scaling. (b) Find its exact mean and distribution. (c) Decide what the estimate gets right, and when it fails.

## First estimate by scaling

Two times compete. A charged trap needs about \(1/e=5\) ms to re-emit, and about \(1/m=0.25\) s to become silent. The number of re-emissions that fit into the longer time is

\[
K\sim\frac{1/m}{1/e}=\frac{e}{m}=\frac{200}{4}=50 .
\]

This fixes the size of the answer but leaves three points open. The trap also spends time in N, and the estimate does not say whether that time counts towards silence. The charged dwells are cut short by the second exit, so their mean is not quite \(1/e\). Finally, the estimate cannot distinguish 50 re-emissions from 50 charged dwells, the last of which ends in silence.

## Exact solution

### One charged dwell

Let \(P(t)\) be the chance that the trap, having entered C at time zero, has not yet left. Both exits drain it:

\[
\frac{dP}{dt}=-(e+m)P,\qquad P(0)=1,\qquad P(t)=\exp[-(e+m)t].
\]

The probability density for leaving at time \(t\) by re-emission is the chance of still being in C times the rate \(e\). Integration over all times gives the chance \(p\) that the dwell ends in re-emission:

\[
p=\int_0^\infty e\,\exp[-(e+m)t]\,dt=\frac{e}{e+m}=\frac{200}{204}=0.98039 .
\]

The same integral with \(m\) in front gives the chance of silence,

\[
1-p=\frac{m}{e+m}=0.01961 .
\]

The two exit densities differ by a constant factor and have the same time dependence. A dwell that ends in re-emission therefore has the same mean length as one that ends in silence, namely \(1/(e+m)=4.902\) ms. Selecting the dwells that end in re-emission does not give a mean of \(1/e=5\) ms.

### The distribution and its mean

After a re-emission the trap is in N, and its only exit leads back to C. Recapture is thus certain, however long it takes. Back in C, the trap has no memory of earlier dwells and faces the same two chances again. For \(K=n\), the first \(n\) charged dwells must end in re-emission and the next one in silence:

\[
P(K=n)=p^n(1-p),\qquad n=0,1,2,\ldots
\]

At least \(n\) re-emissions occur if the first \(n\) dwells all end that way, so \(P(K\ge n)=p^n\). A burst with \(K\) re-emissions contributes one to each of the terms \(n=1,\ldots,K\), so the mean is the sum of these chances:

\[
\langle K\rangle=\sum_{n=1}^{\infty}P(K\ge n)=\sum_{n=1}^{\infty}p^n=\frac{p}{1-p}.
\]

The series converges because \(p<1\). Inserting the two chances cancels the common denominator:

\[
\langle K\rangle=\frac{e/(e+m)}{m/(e+m)}=\frac{e}{m}=50 .
\]

The capture rate \(c\) has dropped out. It sets how long the burst lasts, but not how many re-emissions it contains. A burst taken to start in N has the same mean, because its first event is a certain recapture.

A simulation of 200000 bursts, in which the two exit times were drawn separately and the earlier one was taken, gave a mean of 50.09 with a standard error of 0.11.

### The spread

With probability \(p\) the first dwell ends in re-emission, and the total is then \(1+K'\), where \(K'\) has the same distribution as \(K\). Otherwise the total is zero. Writing \(\mu=\langle K\rangle\), we have

\[
\langle K^2\rangle=p\,\langle(1+K')^2\rangle=p\left(1+2\mu+\langle K^2\rangle\right).
\]

Collecting \(\langle K^2\rangle\) on the left and using \(p/(1-p)=\mu\) gives

\[
\langle K^2\rangle=\mu(1+2\mu),\qquad
\operatorname{Var}K=\mu+2\mu^2-\mu^2=\mu(1+\mu).
\]

The variance is \(50\times51=2550\), and the standard deviation is 50.5, slightly larger than the mean. The median is only 35, while a fraction 0.138 of the bursts reach 100 re-emissions or more. The number 50 is therefore an average over many bursts and a poor prediction for any one of them.

### Bursts that can be seen

A burst with \(K=0\) leaves no mark on the current: the trap enters C and goes silent without a step. Such bursts form a fraction \(1-p\), about 2 %, of the total. They add nothing to the sum of re-emissions, so removing them divides the mean by \(P(K>0)=p\):

\[
\langle K\,|\,K>0\rangle=\frac{\mu}{p}=\frac{e}{m}\,\frac{e+m}{e}=1+\frac{e}{m}=51 .
\]

Both averages are correct, for different sets of bursts. The problem asks for the mean over all bursts, which is 50. An ideal record of the current, from which empty bursts are missing, gives 51.

The spread fixes how many bursts a measurement needs. Given that one re-emission has occurred, the number still to come has the original distribution, so visible bursts also have a standard deviation of 50.5. A standard error of 10 % of the mean then requires about \((50.5/5.1)^2\approx98\) visible bursts.

## Comparison of the two

The estimate agrees with the exact mean, and the reason appears when time is counted on a clock that runs only while the trap is in C. On this clock silence arrives at the constant rate \(m\), so the total charged time \(T_C\) in a burst has the mean \(1/m=0.25\) s. While the clock runs, re-emissions occur at the rate \(e\). Hence

\[
\langle K\rangle=e\,\langle T_C\rangle=\frac{e}{m}.
\]

This settles the three open points.

First, neutral time does not count towards silence. Each re-emission is followed by a neutral stay of mean length \(1/c=10\) ms, so the mean burst duration is

\[
\langle T\rangle=\frac1m+\frac{e}{m}\,\frac1c=0.25\ \text{s}+50\times0.01\ \text{s}=0.75\ \text{s}.
\]

Multiplying \(e\) by this full duration would give 150, three times too many.

The second and third points belong together, because the shortened dwells and the extra final dwell compensate each other. A burst contains \(K+1\) charged dwells, 51 on average, each with a mean of 4.902 ms. Their total is

\[
\left(1+\frac em\right)\frac1{e+m}=\frac{e+m}{m}\,\frac1{e+m}=\frac1m=0.25\ \text{s}.
\]

Dividing 0.25 s by the true dwell of 4.902 ms thus counts charged dwells and gives 51. Dividing it by \(1/e\) counts re-emissions and gives 50.

Beyond these three points, scaling says nothing about the distribution. For \(e\gg m\) the mean is large and the spread is nearly equal to it. In the opposite limit, \(e\ll m\), the mean is still \(e/m\), but it is now much smaller than one: most bursts are empty, and the ratio is approximately the chance of seeing a single re-emission.

## When the neutral state also leaks

The result depends on the absence of an exit from N to silence. Suppose there is one, with rate \(w\). Recapture then has the chance \(s=c/(c+w)\) instead of one. Let \(A\) and \(B\) be the mean numbers of re-emissions still to come from C and from N. The first step from each state gives

\[
A=p(1+B),\qquad B=sA .
\]

Substituting the second equation into the first yields \(A(1-ps)=p\). Multiplying numerator and denominator by \(e+m\), we find

\[
A=\frac{p}{1-ps}=\frac{e}{e+m-es}=\frac{e}{m+e(1-s)}=\frac{e}{m+\dfrac{e\,w}{c+w}} .
\]

For \(w=0\) this returns \(e/m\). For \(w\gg c\) it tends to \(e/(e+m)=p\), because the first re-emission is then almost surely the last. For \(w=0.2\) per second,

\[
A=\frac{200}{4+200\times0.2/100.2}=\frac{200}{4.399}=45.46 .
\]

The leak rate is twenty times smaller than \(m\), yet the mean falls by 9 %. The leak acts during the neutral time, which is 0.5 s per burst in the original model, twice the charged time. The capture rate now matters, since it controls this exposure.

## What a record of the current would show

Suppose the current is sampled at intervals \(h=0.1\) ms. A re-emission is seen if one sample finds the trap in C and the next finds it in N. To second order in \(h\), the chance of this change, starting from C, is

\[
P_{CN}(h)=eh-\tfrac12e(e+m+c)h^2 .
\]

The negative term contains the depletion of C during the interval and the chance of recapture before the next sample. The mean number of samples in C per burst is the sum of the chances of being in C at the times \(0,h,2h,\ldots\). By the trapezoid rule this sum is about \(1/(mh)+\tfrac12\), the half coming from the sample at the start. To first order in \(h\) this half cancels the term in \(m\), and the observed mean is

\[
\left(\frac1{mh}+\frac12\right)P_{CN}(h)\approx\frac em\left[1-\tfrac12(e+c)h\right].
\]

The relative loss is \(\tfrac12\times300\times10^{-4}=1.5\) %; the 1.52 % in the numerical output omits the extra half sample. The full calculation for the sampled chain gives 49.26.

Bursts must also be separated from one another. Let M return to C at the rate \(r=0.5\) per second, so that a silent stay lasts 2 s on average. In the current, a silent stay is part of one long charged interval between a recapture and the next re-emission. Suppose that intervals longer than 50 ms are taken as gaps between bursts. The chance \(S\) that an interval exceeds this cut is the sum \(P_C+P_M\) at 50 ms, where

\[
\frac{dP_C}{dt}=-(e+m)P_C+rP_M,\qquad
\frac{dP_M}{dt}=mP_C-rP_M,
\]

with \(P_C(0)=1\) and \(P_M(0)=0\). Re-emission removes the trap from this pair of states. The solution gives \(S=0.01926\). Each re-emission ends one charged interval, and a fraction \(S\) of these intervals are gaps, so the mean count per visible burst is \(1/S=51.92\). Ideal separation gives 51; this cut raises the count because some silent stays are too short to be recognized, and neighbouring bursts merge. Long active dwells mistaken for gaps act in the opposite direction. At 50 ms they are about ten times rarer than missed silent stays, but they dominate for shorter cuts: \(1/S\) is 46 at 30 ms and 28 at 20 ms.

## The model beside a real transistor

Single traps in small-area silicon transistors with SiO\(_2\) gate oxides can have dwell times from well below a millisecond to many seconds. The rates used here lie inside that rough range, but they do not describe a particular measured defect. In a real device the rates need not stay constant, since they depend on temperature, on gate bias and on the charge of nearby traps. The following sizes use a reference temperature of 300 K and assumed barriers and distances.

**Temperature.** Let both exits from C be thermally activated with fixed prefactors, and let the barrier to silence exceed the emission barrier by \(\Delta=0.2\) eV. The ratio of the rates then gives

\[
\langle K\rangle(T)=50\,\exp\!\left[\frac{\Delta}{k_B}\left(\frac1T-\frac1{300\ \text{K}}\right)\right],
\qquad
\frac{d\ln\langle K\rangle}{dT}=-\frac{\Delta}{k_BT^2}.
\]

The mean falls by 2.6 % per kelvin near 300 K, and to about 7 at 398 K, a hot operating temperature. A mean of 50 at 300 K with this \(\Delta\) requires a prefactor for silence about 46 times that for emission; equal prefactors would give \(\Delta=0.10\) eV and a mean of about 19 at 398 K. Both rates rise on heating, but the rate into silence rises faster. With the opposite order of barriers the mean would grow instead.

**Gate bias.** For a trap 1 nm deep, an oxide field drift of 0.01 MV/cm shifts the level by 0.001 eV relative to the silicon surface. If the field lowers the level and the whole shift is added to the emission barrier, the mean becomes \(50\exp(-0.00100/0.02585)=48.1\), where 0.02585 eV is \(k_BT\).

**A second trap.** Let a neighbour at the same depth \(d=1\) nm and at a lateral distance \(R=10\) nm capture an electron. Its repulsion raises the level of the first trap. If the channel acts as a perfect conductor, an image charge of opposite sign reduces the shift to

\[
U=\frac{q^2}{4\pi\varepsilon_0\varepsilon_r}\left[\frac1R-\frac1{\sqrt{R^2+4d^2}}\right],
\]

where \(q\) is the elementary charge and \(\varepsilon_r=3.9\) is the relative permittivity of the oxide. This gives \(U=0.0007\) eV. Without the image term the shift is 0.037 eV, but this would require oxide on both sides of the interface. Silicon without mobile carriers is still a dielectric, with relative permittivity 11.7, and its image charge has the fraction \((11.7-3.9)/(11.7+3.9)=0.5\) of the full strength. The shift is then about 0.019 eV. If the whole shift lowers the emission barrier and \(m\) is unchanged, the mean is about 51 with the perfectly conducting channel and about 100 with silicon free of carriers. The second figure is measured against distant silicon and overstates the effect on emission into the channel. The neighbour also raises the silicon bands under the first trap, by 0.0184 eV, so the level moves by only about 0.0005 eV relative to the local band edge, and the mean is again about 51. The value of 209 in the numerical output belongs to the shift of 0.037 eV and is only an upper bound. For the shift against distant silicon, a screening channel lies between the two silicon cases. The gate, left out above, reduces this shift strongly in a thin oxide: for silicon free of carriers, 0.019 eV becomes about 0.001, 0.003 and 0.006 eV for oxides 2, 3 and 5 nm thick, and relative to the local band edge the shift changes sign, to about \(-0.001\) eV.

If the neighbour switches during the burst, \(e\) varies in time, but with \(m\) fixed the mean charged time is still \(1/m\). The mean count is the average of \(e\) integrated over that time, so it lies between the values for the neighbour permanently empty and permanently filled.

The bias and neighbour figures are estimates of size. The rates alone do not show how a level shift is divided between the barriers; if both exits from C were changed by the same factor, \(e/m\) and the mean count would not move. Apart from the permittivity of silicon, the numerical output below lists the values used.

## Numbers as computed

```
re-emission rate e: 200 1/s
silence rate m: 4 1/s
recapture rate c: 100 1/s
return rate from silence: 0.5 1/s
chance of re-emission p: 0.98039
chance of silence 1-p: 0.01961
mean re-emissions, formula: 50.000
mean re-emissions, generator: 50.000
simulated bursts: 200000
mean re-emissions, simulation: 50.09
standard error of that mean: 0.11
standard deviation of K, formula: 50.50
standard deviation of K, simulation: 50.71
median of K: 35
chance of K = 0: 0.01961
chance of K >= 100: 0.1380
mean of K over K > 0, formula: 51.00
mean of K over K > 0, simulation: 51.07
mean charged dwell, formula: 4.902 ms
dwell ending in re-emission, sim.: 4.904 ms
dwell ending in silence, sim.: 4.902 ms
mean charged time in burst: 0.250 s
mean neutral time in burst: 0.500 s
mean burst duration: 0.750 s
mean burst duration, simulation: 0.751 s
mean silent stay: 2.0 s
neutral leak rate w: 0.2 1/s
mean K with neutral leak: 45.46
sampling step: 0.1 ms
mean K seen by sampling: 49.26
first-order sampling loss: 1.52 %
cut on charged intervals: 50 ms
chance S of interval above cut: 0.01926
same chance, simulation: 0.01933
mean visible K with cut, 1/S: 51.92
reference temperature: 300 K
thermal energy kT: 0.02585 eV
barrier difference: 0.2 eV
relative change of mean K: -2.58 % per K
hot temperature: 398 K
mean K at hot temperature: 7.44
trap depth: 1.0 nm
oxide field drift: 0.01 MV/cm
level shift from field drift: 0.00100 eV
mean K after field drift: 48.10
distance of second trap: 10 nm
relative permittivity of oxide: 3.9
second-trap shift, unscreened: 0.03692 eV
mean K, unscreened second trap: 208.6
second-trap shift, conducting channel: 0.000717 eV
mean K, second trap and channel: 51.41
```
